# Why Leakage Through Trap Pairs Grows as Trap Density Squared: a numerical check

```python
# RESULT UNDER TEST: for independently placed traps of density N in a film,
#   mean single-trap current density  J1 = q nu N   g1   (linear in N)
#   mean trap-pair current density    J2 = q nu N^2 g2   (quadratic in N)
# g1, g2 are integrals over trap positions and contain no N.
# SYMBOLS: d film thickness, lam decay length of the hop rate
# nu exp(-r/lam), x depth from the cathode, rho lateral separation,
# q electron charge. Lengths are in nm, energies in eV, and "flux"
# means electrons per second divided by nu.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.spatial import cKDTree
from scipy.stats import qmc

# ---- rough typical inputs -------------------------------------------------
d = 6.0                  # nm
voltage = 0.6            # V
temperature = 300.0      # K
phi = 1.8                # eV, trap depth and electrode barrier
mass_ratio = 0.2         # tunnelling mass / electron mass
nu = 1e12                # 1/s
N_work = 5e-4            # traps per nm^3
eps_static, eps_optical = 20.0, 4.0
breakdown_field = 4.0    # MV/cm, rough

q = sc.e
kT = sc.k * temperature / q
field = voltage / d      # V/nm
kappa = math.sqrt(2 * mass_ratio * sc.m_e * phi * q) / sc.hbar * 1e-9
lam = 1 / (2 * kappa)
to_A_cm2 = q * nu * 1e14     # flux per nm^2 -> A/cm^2
per_cm3 = 1e21               # nm^-3 -> cm^-3
rng = np.random.default_rng(12)


def stationary(rates):
    """Stationary probabilities; rates[..., i, j] is the rate from i to j.
    State elimination without subtractions keeps tiny rates accurate."""
    K = np.array(rates, dtype=float)
    n = K.shape[-1]
    for k in range(n - 1, 0, -1):
        out = K[..., k, :k].sum(axis=-1)
        K[..., :k, k] /= out[..., None]
        K[..., :k, :k] += K[..., :k, k, None] * K[..., k, None, :k]
    p = np.zeros(K.shape[:-1])
    p[..., 0] = 1.0
    for k in range(1, n):
        p[..., k] = (p[..., :k] * K[..., :k, k]).sum(axis=-1)
    return p / p.sum(axis=-1, keepdims=True)


def single_flux(x):
    return 1 / (np.exp(x / lam) + np.exp((d - x) / lam))


def pair_flux(x1, x2, r):
    return 1 / (np.exp(x1 / lam) + np.exp(r / lam) + np.exp((d - x2) / lam))


# ---- cycle formulas against stationary master equations -------------------
for trial in range(20):
    x1, x2 = np.sort(rng.random(2)) * d
    r = math.hypot(x2 - x1, 2 * rng.random())
    fill, hop, empty = np.exp(-np.array([x1, r, d - x2]) / lam)
    cycle = np.zeros((3, 3))
    cycle[0, 1], cycle[1, 2], cycle[2, 0] = fill, hop, empty
    flux = stationary(cycle)[2] * empty
    assert abs(flux / pair_flux(x1, x2, r) - 1) < 1e-10
    leave = math.exp(-(d - x1) / lam)
    flux = stationary([[0, fill], [leave, 0]])[1] * leave
    assert abs(flux / single_flux(x1) - 1) < 1e-10

# ---- geometric integrals --------------------------------------------------
g1 = math.pi * lam / 2 * math.exp(-d / (2 * lam))
scale = math.exp(d / (2 * lam))
g1_quad = quad(lambda x: scale * single_flux(x), 0, d, points=[d / 2])[0] / scale
assert abs(g1_quad / g1 - 1) < 1e-5


def pair_grid(nx, nrho, rho_max=4.5):
    x = (np.arange(nx) + 0.5) * d / nx
    rho = (np.arange(nrho) + 0.5) * rho_max / nrho
    i, j = np.triu_indices(nx, 1)
    x1, x2 = x[i][:, None], x[j][:, None]
    r = np.sqrt((x2 - x1) ** 2 + rho ** 2)
    weight = 2 * math.pi * rho * (rho_max / nrho) * (d / nx) ** 2
    return x1, x2, r, weight


x1, x2, r, weight = pair_grid(90, 90)
flux_grid = pair_flux(x1, x2, r)
g2 = (flux_grid * weight).sum()
best_single = math.exp(-d / (2 * lam)) / 2
best_pair = math.exp(-d / (3 * lam)) / 3
assert 0.93 < flux_grid.max() / best_pair <= 1.0   # grid misses the exact peak


def chain_integral(n, tilt=0.0, seed=1, rho_max=3.0):
    """Integral of the flux of downhill n-trap chains over all positions.
    tilt is the field (V/nm) that lowers the barrier along each hop."""
    u = qmc.Sobol(2 * n - 1, scramble=True, seed=seed).random_base2(20)
    x = np.sort(u[:, :n], axis=1) * d

    def wait(length, fall):
        s = np.sqrt(1 - tilt * fall / phi)
        return np.exp(length / lam * (1 + s + s * s) / (1.5 * (1 + s)))

    total = wait(x[:, 0], x[:, 0]) + wait(d - x[:, -1], d - x[:, -1])
    for k in range(n - 1):
        fall = x[:, k + 1] - x[:, k]
        total += wait(np.sqrt(fall ** 2 + u[:, n + k] * rho_max ** 2), fall)
    volume = d ** n / math.factorial(n) * (math.pi * rho_max ** 2) ** (n - 1)
    return (1 / total).mean() * volume


# sampling noise and the lateral cut-off are each of the order of a per cent
assert abs(chain_integral(1) / g1 - 1) < 0.01
assert abs(chain_integral(2) / g2 - 1) < 0.05
g3_a, g3_b = chain_integral(3, seed=1), chain_integral(3, seed=2)
assert abs(g3_a / g3_b - 1) < 0.10
g3 = (g3_a + g3_b) / 2


# ---- explicit random traps: enumerate every neighbour pair ----------------
def enumerate_pairs(pos):
    ij = cKDTree(pos).query_pairs(3.5, output_type='ndarray')
    a, b = pos[ij[:, 0]], pos[ij[:, 1]]
    r = np.sqrt(((a - b) ** 2).sum(axis=1))
    low = np.minimum(a[:, 0], b[:, 0])
    high = np.maximum(a[:, 0], b[:, 0])
    return ij, pair_flux(low, high, r)


samples = []
for N, side in ((N_work, 18000.0), (4 * N_work, 9000.0)):
    count = rng.poisson(N * d * side ** 2)
    pos = rng.random((count, 3)) * np.array([d, side, side])
    ij, flux = enumerate_pairs(pos)
    error = math.sqrt((flux ** 2).sum()) / flux.sum()
    j1 = single_flux(pos[:, 0]).sum() / side ** 2
    j2 = flux.sum() / side ** 2
    assert error < 0.12
    assert abs(j1 / (N * g1) - 1) < 0.02
    assert abs(j2 / (N ** 2 * g2) - 1) < 4 * error
    samples.append((N, j1, j2, error))
    if N == N_work:
        tiles = int(side // 1000)
        first = pos[ij[:, 0]]
        index = ((first[:, 1] // 1000) * tiles + first[:, 2] // 1000).astype(int)
        device = np.bincount(index, weights=flux, minlength=tiles ** 2)
        effective_pairs = flux.sum() ** 2 / (flux ** 2).sum() / tiles ** 2
        load = np.bincount(ij.ravel(), weights=np.repeat(flux, 2), minlength=count)
        rival = load[ij[:, 0]] + load[ij[:, 1]] - 2 * flux
        shared = flux[rival > 0.1 * flux].sum() / flux.sum()
(Na, s1a, s2a, ea), (Nb, s1b, s2b, eb) = samples
slope1 = math.log(s1b / s1a) / math.log(Nb / Na)
slope2 = math.log(s2b / s2a) / math.log(Nb / Na)
slope2_error = math.hypot(ea, eb) / math.log(Nb / Na)
assert abs(slope1 - 1) < 0.02
assert abs(slope2 - 2) < 4 * slope2_error and slope2_error < 0.12
assert np.median(device) < device.mean()

# ---- counter-case: traps born with a partner within 2.5 nm ----------------
bound = []
for N in (1e-4, 4e-4):
    parents = 150000
    side = math.sqrt(parents / (N / 2 * d))
    pos = rng.random((parents, 3)) * np.array([d, side, side])
    step = rng.normal(size=(parents, 3))
    step *= (2.5 * rng.random(parents) ** (1 / 3)
             / np.sqrt((step ** 2).sum(axis=1)))[:, None]
    partner = pos + step
    partner = partner[(partner[:, 0] > 0) & (partner[:, 0] < d)]
    bound.append(enumerate_pairs(np.vstack([pos, partner]))[1].sum() / side ** 2)
slope_bound = math.log(bound[1] / bound[0]) / math.log(4)
assert abs(slope_bound - 1) < 0.15   # sampling noise plus a few chance pairs

# ---- neglected effects ----------------------------------------------------
# Full pair: side routes, backward hops and double occupancy, minus the two
# isolated single-trap currents. States: 00, 10, 01, 11.
x1, x2, r, weight = pair_grid(60, 45)
x1, x2 = np.broadcast_to(x1, r.shape), np.broadcast_to(x2, r.shape)


def electrode_rates(x):
    from_cathode, to_anode = np.exp(-x / lam), np.exp(-(d - x) / lam)
    from_anode = to_anode * np.exp(-field * (d - x) / kT)
    to_cathode = from_cathode * np.exp(-field * x / kT)
    return from_cathode + from_anode, to_anode + to_cathode, to_anode, from_anode


f1, e1, out1, in1 = electrode_rates(x1)
f2, e2, out2, in2 = electrode_rates(x2)
K = np.zeros(r.shape + (4, 4))
K[..., 0, 1] = K[..., 2, 3] = f1
K[..., 1, 0] = K[..., 3, 2] = e1
K[..., 0, 2] = K[..., 1, 3] = f2
K[..., 2, 0] = K[..., 3, 1] = e2
K[..., 1, 2] = np.exp(-r / lam)
K[..., 2, 1] = K[..., 1, 2] * np.exp(-field * (x2 - x1) / kT)
p = stationary(K)
full = ((p[..., 1] + p[..., 3]) * out1 - (p[..., 0] + p[..., 2]) * in1
        + (p[..., 2] + p[..., 3]) * out2 - (p[..., 0] + p[..., 1]) * in2)
alone = (f1 * out1 - e1 * in1) / (f1 + e1) + (f2 * out2 - e2 * in2) / (f2 + e2)
excess = full - alone
assert np.abs(excess[:, -1]).max() < 1e-5 * best_pair   # far traps decouple
full_ratio = (excess * weight).sum() / (pair_flux(x1, x2, r) * weight).sum()

tilt1 = chain_integral(1, field) / chain_integral(1)
tilt2 = chain_integral(2, field) / chain_integral(2)
tilt3 = chain_integral(3, field) / g3_a


def direct_integrand(depth):     # depth: energy below the cathode Fermi level
    barrier = phi + depth
    s = math.sqrt(1 - voltage / barrier)
    action = d / lam * math.sqrt(barrier / phi) * (1 + s + s * s) / (1.5 * (1 + s))
    return min(depth, voltage) * math.exp(-action) * 1e15


supply = q * sc.m_e / (2 * math.pi ** 2 * sc.hbar ** 3) * q ** 2 * 1e-4
J_direct = supply * quad(direct_integrand, 0, 3, points=[0.1, voltage])[0] * 1e-15
lowering = math.sqrt(q * field * 1e9 / (math.pi * sc.epsilon_0 * eps_optical))
thermal_ratio = math.exp(-(phi - lowering) / kT + d / (2 * lam))
charge_field = q * N_work * 1e27 * d * 1e-9 / (eps_static * sc.epsilon_0)

# ---- printed numbers ------------------------------------------------------
J1, J2 = to_A_cm2 * N_work * g1, to_A_cm2 * N_work ** 2 * g2
N_cross = g1 / g2
print(f"film thickness: {d:.1f} nm")
print(f"voltage: {voltage:.2f} V")
print(f"field: {field * 10:.2f} MV/cm")
print(f"temperature: {temperature:.0f} K")
print(f"trap depth and electrode barrier: {phi:.2f} eV")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"hop prefactor nu: {nu:.1e} 1/s")
print(f"working trap density: {N_work * per_cm3:.2e} cm^-3")
print(f"wave decay constant kappa: {kappa:.3f} 1/nm")
print(f"rate decay length lambda: {lam:.4f} nm")
print(f"best single-trap current: {q * nu * best_single * 1e15:.3e} fA")
print(f"best pair current: {q * nu * best_pair * 1e15:.3e} fA")
print(f"best pair / best single trap: {best_pair / best_single:.1f}")
print(f"g1: {g1:.3e} nm")
print(f"g2: {g2:.3e} nm^4")
print(f"g3: {g3:.1e} nm^7")
print("density cm^-3 | J1 A/cm^2 | J2 A/cm^2 | exponent of J1+J2 | J3/J2")
for N in (1e-4, 2e-4, 5e-4, 1e-3):
    a, b = to_A_cm2 * N * g1, to_A_cm2 * N ** 2 * g2
    print(f"{N * per_cm3:.1e} | {a:.3e} | {b:.3e} | "
          f"{(a + 2 * b) / (a + b):.2f} | {N * g3 / g2:.3f}")
print(f"crossover density J1=J2: {N_cross * per_cm3:.2e} cm^-3")
print(f"density where J3=J2: {g2 / g3 * per_cm3:.1e} cm^-3")
print(f"random traps, densities compared: {Na * per_cm3:.1e}, {Nb * per_cm3:.1e} cm^-3")
print(f"random traps, single-trap exponent: {slope1:.3f}")
print(f"random traps, pair exponent: {slope2:.2f} +- {slope2_error:.2f}")
print(f"bound partners, pair exponent: {slope_bound:.2f}")
print(f"sampled 1 um^2 capacitors: {device.size}")
print(f"mean pair current per capacitor: {q * nu * device.mean() * 1e15:.1f} fA")
print(f"median pair current per capacitor: {q * nu * np.median(device) * 1e15:.1f} fA")
print(f"effective number of conducting pairs per um^2: {effective_pairs:.2f}")
print("Neglected effects at the working density:")
print(f"pair current in pairs with a >10% rival on a shared trap: {100 * shared:.1f} %")
print(f"J2 factor, side routes+backward hops+double occupancy: {full_ratio:.2f}")
print(f"barrier tilt multiplies J1, J2, J3 by: {tilt1:.2f}, {tilt2:.2f}, {tilt3:.2f}")
print(f"crossover density with barrier tilt: {N_cross * tilt1 / tilt2 * per_cm3:.1e} cm^-3")
print(f"direct tunnelling: {J_direct:.1e} A/cm^2")
print(f"direct tunnelling / (J1+J2): {J_direct / (J1 + J2):.1e}")
print(f"thermal emission / mid-film tunnelling rate: {thermal_ratio:.1e}")
print(f"field difference between film faces from fully charged traps / applied field: {charge_field / (field * 1e9):.3f}")
print(f"applied field / rough breakdown field: {field * 10 / breakdown_field:.2f}")
print("every check passed")
```

Output:

```
film thickness: 6.0 nm
voltage: 0.60 V
field: 1.00 MV/cm
temperature: 300 K
trap depth and electrode barrier: 1.80 eV
tunnelling mass: 0.20 electron masses
hop prefactor nu: 1.0e+12 1/s
working trap density: 5.00e+17 cm^-3
wave decay constant kappa: 3.074 1/nm
rate decay length lambda: 0.1627 nm
best single-trap current: 7.831e-01 fA
best pair current: 2.442e+02 fA
best pair / best single trap: 311.8
g1: 2.498e-09 nm
g2: 5.098e-06 nm^4
g3: 8.3e-04 nm^7
density cm^-3 | J1 A/cm^2 | J2 A/cm^2 | exponent of J1+J2 | J3/J2
1.0e+17 | 4.002e-06 | 8.168e-07 | 1.17 | 0.016
2.0e+17 | 8.003e-06 | 3.267e-06 | 1.29 | 0.032
5.0e+17 | 2.001e-05 | 2.042e-05 | 1.51 | 0.081
1.0e+18 | 4.002e-05 | 8.168e-05 | 1.67 | 0.162
crossover density J1=J2: 4.90e+17 cm^-3
density where J3=J2: 6.2e+18 cm^-3
random traps, densities compared: 5.0e+17, 2.0e+18 cm^-3
random traps, single-trap exponent: 0.997
random traps, pair exponent: 1.99 +- 0.02
bound partners, pair exponent: 1.02
sampled 1 um^2 capacitors: 324
mean pair current per capacitor: 205.0 fA
median pair current per capacitor: 192.0 fA
effective number of conducting pairs per um^2: 4.71
Neglected effects at the working density:
pair current in pairs with a >10% rival on a shared trap: 2.8 %
J2 factor, side routes+backward hops+double occupancy: 1.01
barrier tilt multiplies J1, J2, J3 by: 2.43, 1.67, 1.46
crossover density with barrier tilt: 7.2e+17 cm^-3
direct tunnelling: 3.5e-07 A/cm^2
direct tunnelling / (J1+J2): 8.6e-03
thermal emission / mid-film tunnelling rate: 1.4e-16
field difference between film faces from fully charged traps / applied field: 0.027
applied field / rough breakdown field: 0.25
every check passed
```
